Constant Dopant Concentration at the Interface of Parabolically Oxidising Silicon

**1. The situation**

When a silicon wafer is oxidised, the boundary between silicon and oxide moves into the wafer and meets dopant atoms as it goes. Some enter the oxide; the rest stay in the silicon and diffuse. Boron prefers the oxide, so the silicon near the interface is depleted. Phosphorus prefers the silicon and piles up there. Since fresh silicon is consumed all the time, one might expect the depletion or the pile-up to grow as long as the oxidation lasts. For a uniformly doped wafer and parabolic growth it does not: the disturbed region becomes wider, but the concentration at the interface keeps one value.

The oxide thickness is taken to be

X(t) = √(Bt),  Ẋ = √B/(2√t),  (1)

from zero thickness at t = 0. Oxide occupies more volume than the silicon it is made from. If b is the thickness of silicon consumed per unit thickness of oxide, the interface lies at depth

s(t) = bX(t)  (2)

below the original wafer surface. The expansion is assumed to go entirely into the thickness, so the outer oxide surface rises by (1 − b)X.

The silicon is deep and initially has the uniform dopant concentration C_B. The diffusivities D in silicon and D_ox in oxide are constants. The two sides of the interface are in segregation equilibrium at every instant,

C_S = m c_S,  (3)

where C_S and c_S are the concentrations on the silicon and the oxide side and m is a constant. Electric fields are neglected. The outer oxide surface is either held at a fixed concentration c_0 or sealed, so that no dopant passes it.

**2. Equations in two frames**

Let x be the depth measured from the original wafer surface. The silicon is at rest in this frame, and its dopant concentration C(x,t) obeys

∂C/∂t = D ∂²C/∂x²,  x > s(t),  C → C_B for x → ∞.  (4)

The oxide is not at rest in this frame, because new oxide forms at the inner interface and pushes the older oxide outwards. It is at rest relative to its own outer surface. Let y be the distance from that surface, counted towards the silicon. The concentration c(y,t) in the oxide then obeys a diffusion equation without a drift term,

∂c/∂t = D_ox ∂²c/∂y²,  0 < y < X(t).  (5)

The interface stores no dopant, which gives one more condition. During dt it advances by bẊ dt into the silicon and takes over the amount bẊC_S dt. Diffusion in the silicon brings the further amount D(∂C/∂x) dt, with a plus sign because a concentration that rises with depth drives dopant back towards the interface. On the other side, a new oxide layer of thickness Ẋ dt is filled to the concentration c_S, and the amount D_ox(∂c/∂y) dt diffuses away towards the outer surface. Hence

bẊC_S + D ∂C/∂x = Ẋc_S + D_ox ∂c/∂y,  (6)

with the slopes taken at x = s and y = X. Without diffusion the two sides would balance only for c_S = bC_S, that is, for mb = 1. The expansion therefore enters the balance itself: the dopant of a silicon layer is offered to an oxide layer 1/b times as thick.

**3. Why the interface value is constant**

Constancy follows from scaling, before any profile is calculated. Let C(x,t), c(y,t) be a solution, and let a be any positive number. Define

C′(x,t) = C(ax, a²t),  c′(y,t) = c(ay, a²t).  (7)

In the diffusion equations both sides acquire the factor a², so C′ and c′ satisfy (4) and (5). By (1), X(a²t) = aX(t), so the boundaries lie in the right places. In (6), written for the original solution at time a²t, the growth rate is Ẋ(a²t) = Ẋ(t)/a, and the slopes of C and c are those of C′ and c′ divided by a. The common factor 1/a cancels. The uniform start, the segregation condition and either outer condition contain no length or time and are unchanged.

If the problem has one solution only, C′ must equal C for every a. Choosing a = 1/√t gives

C(x,t) = C(x/√t, 1).  (8)

At the interface x/√t = b√B is a fixed number, so C_S does not depend on time.

It remains to show that the solution is unique. Let W and w be the differences of two bounded solutions in silicon and oxide. They satisfy (4) and (5) with W → 0 at great depth, and (3) and (6) with W_S = m w_S at the interface. On a held outer surface w = 0; on a sealed one ∂w/∂y = 0. Consider

N(t) = ∫₀^X |w| dy + ∫_s^∞ |W| dx.  (9)

Since m > 0, W_S and w_S have the same sign σ. The moving limits contribute Ẋ|w_S| − bẊ|W_S| to dN/dt. The diffusion terms are integrated over each interval in which the difference keeps its sign. The interface ends of these intervals contribute σD_ox ∂w/∂y − σD ∂W/∂x. Together the interface terms are

σ(Ẋw_S − bẊW_S + D_ox ∂w/∂y − D ∂W/∂x) = 0,  (10)

by (6). At a point inside the oxide where w changes from positive to negative, the slope is not positive, and the two adjoining intervals contribute 2D_ox ∂w/∂y ≤ 0. The opposite sign change gives −2D_ox ∂w/∂y ≤ 0, and the silicon behaves in the same way. If the sign changes at the interface itself, then W_S = w_S = 0, the two diffusive fluxes are equal by (6), and the same argument applies. The outer surface contributes zero if it is sealed and −D_ox|∂w/∂y| if it is held. Therefore

dN/dt ≤ 0.  (11)

Both solutions start from the same uniform silicon and from an oxide of zero thickness, so N → 0 for t → 0. As N is never negative and cannot grow, it is zero at all times, and the solutions coincide.

**4. The profiles**

By (8) the silicon concentration is a function f of ζ = x/(2√(Dt)) alone. Then ∂C/∂t = −ζf′/(2t) and ∂²C/∂x² = f″/(4Dt), and (4) becomes

f″ = −2ζf′, so f′ = K exp(−ζ²).  (12)

A second integration gives a constant plus a multiple of erfc ζ. At the interface ζ has the value

λ = s/(2√(Dt)) = b√(B/(4D)).  (13)

The conditions C = C_S at ζ = λ and C → C_B at great depth fix both constants:

C = C_B + (C_S − C_B) erfc(x/(2√(Dt)))/erfc λ.  (14)

The oxide is treated in the same way with y/(2√(D_ox t)), which at the interface equals

μ = √(B/(4D_ox)).  (15)

With c = c_0 at y = 0 and c = c_S at y = X,

c = c_0 + (c_S − c_0) erf(y/(2√(D_ox t)))/erf μ.  (16)

For a sealed surface the slope at y = 0 must vanish. The slope of the general solution is a multiple of exp(−y²/(4D_ox t)), which is not zero there, so the multiple itself is zero and the oxide is uniform, c = c_S.

**5. The interface concentration**

The derivative of erfc ζ is −(2/√π) exp(−ζ²), and ∂ζ/∂x = 1/(2√(Dt)). From (14), at the interface,

D ∂C/∂x = (C_B − C_S) √(D/t) exp(−λ²)/(√π erfc λ).  (17)

Define

F = √π λ exp(λ²) erfc λ,  G = √π μ exp(μ²) erf μ.  (18)

The last fraction in (17) is λ/F. By (13), λ√D = b√B/2, and by (1), √B/(2√t) = Ẋ. Thus

D ∂C/∂x = bẊ(C_B − C_S)/F.  (19)

In the oxide the corresponding fraction exp(−μ²)/(√π erf μ) is μ/G, and μ√D_ox = √B/2, so

D_ox ∂c/∂y = Ẋ(c_S − c_0)/G.  (20)

Both diffusive fluxes are proportional to Ẋ, which is the cancellation that scaling required. Insert (19), (20) and c_S = C_S/m into (6) and divide by Ẋ:

bC_S + b(C_B − C_S)/F = C_S/m + (C_S/m − c_0)/G.  (21)

Multiply by F/b and collect the terms in C_S on the right:

C_B + Fc_0/(bG) = C_S [1 − F + F/(mb) + F/(mbG)].  (22)

The result for a held surface is

C_S/C_B = [1 + Fc_0/(bGC_B)] / [1 + (1/(mb) − 1)F + F/(mbG)].  (23)

For a sealed surface the flux (20) is absent, and with it every term containing 1/G:

C_S/C_B = 1/[1 + (1/(mb) − 1)F].  (24)

The diffusivity in the oxide has dropped out of (24), because a uniform oxide has nothing to redistribute. What remains is segregation through m, expansion through b, and the ratio B/D through F.

**6. Reading the result**

The substitution u = λ + v/(2λ) in erfc λ = (2/√π)∫_λ^∞ exp(−u²) du turns F into

F = ∫₀^∞ exp(−v − v²/(4λ²)) dv.  (25)

The integrand increases with λ, so F rises steadily from 0 for λ → 0 to 1 for λ → ∞. Equation (24) can be written as

1/C_S = (1 − F)/C_B + F/(mbC_B).  (26)

The sealed interface value is thus a weighted harmonic mean of C_B and mbC_B, with F as the weight.

If diffusion in silicon is fast compared with growth, λ and F are small. C_S then stays near C_B, provided that F is also small compared with mb. For boron with m = 0.3 this is a strict demand: at λ = 0.05, F is only 0.084, but (24) gives C_S/C_B = 0.64. If diffusion in silicon is slow compared with growth, F approaches 1 and C_S → mbC_B. The oxide then has c_S = bC_B: each silicon layer hands over its own dopant, diluted by the expansion. For m = 0.3, b = 0.44 and λ = 4, (24) gives 0.135, already close to mb = 0.132.

Pile-up under a sealed oxide requires mb > 1, not m > 1. With b = 0.44 the threshold is m = 2.27. A dopant with m between 1 and 2.27 prefers silicon and is still depleted, because the expanded oxide offers it so much room.

For an open surface with c_0 = 0, the last two terms in the bracket of (22) combine to F(1 + 1/G)/(mb). Equation (26) then holds with mb replaced by mb/(1 + 1/G), and pile-up requires

mb > 1 + 1/G.  (27)

For slow diffusion in the oxide, μ and G are large and the sealed result returns. For fast diffusion μ is small, G ≈ 2μ², and the threshold rises steeply: the oxide has become a leak. If instead c_0 > 0 and G → 0, the terms with 1/G dominate (23), and C_S → mc_0. The interface is then in equilibrium with the outer surface and no longer depends on the bulk doping.

**7. The dopant balance**

The profile can be checked against conservation over the whole wafer. The silicon has lost the dopant of the consumed layer and whatever has been drawn from below the interface:

Q = sC_B + ∫_s^∞ (C_B − C) dx.  (28)

Integration by parts gives ∫_λ^∞ erfc ζ dζ = exp(−λ²)/√π − λ erfc λ. Divided by erfc λ, this is λ/F − λ. With dx = 2√(Dt) dζ and 2√(Dt) λ = s,

Q = s[C_B + (C_B − C_S)(1/F − 1)].  (29)

For a sealed surface (26) gives C_B = C_S[1 − F + F/(mb)] and hence C_B − C_S = C_S F[1/(mb) − 1]. The square bracket in (29) becomes

C_S[1 − F + F/(mb) + (1 − F)(1/(mb) − 1)] = C_S/(mb).  (30)

Since s = bX, Q = XC_S/m = Xc_S, which is the content of the uniform oxide.

**8. Worked example: boron and phosphorus**

Take steam oxidation near 1100 °C for 2 h, with the rough typical values B = 0.5 µm²/h, b = 0.44 and D = 0.05 µm²/h for both dopants, and with m = 0.3 for boron and m = 10 for phosphorus. The bulk doping is 10¹⁶ cm⁻³. Micrometres and hours suit this problem better than atomic units.

The oxide thickness is √(0.5 × 2) = 1.00 µm, and 0.44 µm of silicon is consumed. From (13), λ = 0.44 √(0.5/0.20) = 0.696, and (18) gives F = 0.651. With a sealed surface,

boron: C_S/C_B = 1/[1 + (7.576 − 1) × 0.651] = 0.19,

phosphorus: C_S/C_B = 1/[1 + (0.227 − 1) × 0.651] = 2.0.

These are 1.9 × 10¹⁵ and 2.0 × 10¹⁶ cm⁻³. At 2 h the boron concentration has recovered to 0.43 C_B at 0.1 µm below the interface and to 0.95 C_B at 0.6 µm. This recovery depth grows as √t, while the interface value stays.

The consumed silicon contained 0.44 × 10¹² boron atoms per cm², but the oxide holds 0.63 × 10¹². The missing 0.19 × 10¹² came from the silicon below. For phosphorus the oxide holds 0.20 × 10¹² per cm², and the other 0.24 × 10¹² were pushed ahead of the interface.

Sealing is a good approximation for such slow diffusers. With D_ox = 4 × 10⁻⁵ µm²/h the diffusion length √(D_ox t) in the oxide is 9 nm after 2 h, against 1 µm of oxide. An open outer surface is not felt at the interface.

A model dopant with m = 20 and D_ox = 5 µm²/h behaves differently. Under a sealed surface it piles up to 2.36 C_B. With an open surface at c_0 = 0, μ = 0.158 and G = 0.0508, and the terms of (23) are

C_S/C_B = 1/[1 − 0.577 + 1.454] = 0.53.

The dopant is depleted in spite of its strong preference for silicon, since (27) would demand m > 47. Of the 0.550 × 10¹² atoms per cm² lost by the silicon, 0.537 × 10¹² have left through the outer surface. If that surface is instead held at c_0 = 0.5 C_B, the interface value rises to 8.3 C_B, on the way to the limit mc_0 = 10 C_B.

These values were compared with a direct finite-volume solution of (3) to (6) on a moving grid. It started at 2 × 10⁻⁸ h with uniform silicon and with the concentration bC_B in the oxide, which is not the similarity profile. At 0.02, 0.2 and 2 h its interface values differ from (23) or (24) by about 0.1 % or less of the value, as the numerical output shows.

**9. How the start is forgotten**

Inequality (11) also limits the influence of a disturbed start. The integrated difference N between two solutions cannot grow, while diffusion spreads it over a length proportional to √t. The shift of C_S caused by a disturbance of finite dose should therefore fall at least as fast as t^(−1/2). Under a sealed surface no dopant escapes, so the net dose of the disturbance is conserved; if it is not zero, and if the dopant diffuses fast enough in the oxide to stay spread through it, the shift should fall just as t^(−1/2). In a nearly frozen oxide, as for boron and phosphorus in Section 8, the dopant taken up by the oxide is left behind by the moving interface, and the shift falls faster. These are scaling estimates, and the case of fast diffusion in the oxide can be tried numerically.

For the model dopant under a sealed surface, a second calculation began with the concentration C_B in the initial oxide instead of 0.44 C_B, and with the silicon at the interface depleted by 80 %. The shift of C_S/C_B relative to the first calculation was 8.9 × 10⁻⁴ at 0.02 h and 8.9 × 10⁻⁵ at 2 h. A hundredfold time reduced it tenfold, as estimated.

**10. Where real oxidation departs from the model**

The growth rate, diffusivities and segregation ratios used here are of the size met in steam oxidation near 1100 °C, but they are rough, and the boron result depends strongly on m. Halving m to 0.15 lowers the result from 0.19 to 0.098, with all else fixed. The figure 0.19 should be read as "about a fifth, if m is 0.3".

Early growth is not parabolic. A common description is X² + AX = Bt, in which A is a length and breaks the scaling of Section 3. With A = 0.1 µm the calculated boron value is 0.26 at 0.002 h, 0.196 at 0.02 h and 0.189 at 2 h. It starts too high, since growth is at first slower than (1) and diffusion has more time to refill the silicon, and then settles on the parabolic value. For oxides that remain thin compared with A, the constant value should not be used. Phosphorus starts too low instead and settles more slowly, because little of it is left behind in the oxide: with the same A its value is 1.76 at 0.02 h and 1.95 at 0.2 h, against 2.01, so it needs an oxide several times thicker than A. A real interface can also trap dopant, phosphorus in particular, which (6) excludes. A stored dose proportional to C_S introduces a further length and breaks the scaling in the same way, and the constant value is reached only once the diffusion length in silicon is large compared with that length.

Oxidation also injects silicon interstitials, which speed up the diffusion of boron and phosphorus. A constant enhancement would merely change D: doubling it gives 0.22 for boron. An enhancement that decays as growth slows makes D depend on time and destroys the constancy. As a rough model, let the factor be 2 at 2 h, with the excess over 1 falling as t^(−1/4). The boron value then drifts from 0.28 at 0.002 h to 0.21 at 2 h, where it is 11 % above the result without enhancement. The final 0.21 differs from the 0.22 for a constant factor of 2, although the factor at 2 h is the same. The interface value then depends on the history of D and not only on its present value.

Three further omissions, the internal field, a native oxide and the finite thickness of the wafer, are small for these numbers. At 1373 K the intrinsic carrier density is roughly 1.2 × 10¹⁹ cm⁻³, far above the doping, and the internal field of the dopant profile raises D by less than 0.1 %. A native oxide of 2 nm corresponds, by (1), to a head start of 0.03 s; by X² + AX = Bt with A = 0.1 µm, the better description at this thickness, it is 1.5 s, still short against 2 h. The diffusion length in silicon, 0.32 µm, is less than a thousandth of a 500 µm wafer. At doping levels near the intrinsic density D would depend on the concentration. That alone would not spoil the constancy, because a diffusivity D(C) introduces no length or time and the scaling (7) still holds; but the error functions, and with them (23) and (24), would no longer apply.

Numbers as computed

```
INPUTS (rough typical values, steam, near 1100 C)
B = 0.5 um^2/h, b = 0.44, time = 2.0 h, C_B = 1e+16 cm^-3
D in silicon = 0.05 um^2/h = 1.39e-13 cm^2/s
D_ox slow = 4e-05 um^2/h, D_ox fast = 5.0 um^2/h
m: boron 0.3, phosphorus 10.0, fast dopant 20.0
b from rough densities 2.33 and 2.20 g/cm^3 = 0.441
INTERMEDIATE VALUES
oxide thickness = 1.000 um, silicon consumed = 0.440 um
lam = 0.6957, F = 0.6506
fast dopant: mu = 0.1581, G = 0.05084
pile-up threshold of m: sealed 2.273, fast dopant with C_0=0 46.97
C_S/C_B: formula | moving grid at 0.02 h, 0.2 h, 2 h
boron, sealed: 0.1895 | 0.1894, 0.1894, 0.1894
phosphorus, sealed: 2.0110 | 2.0115, 2.0116, 2.0116
fast in oxide, sealed: 2.3623 | 2.3631, 2.3631, 2.3631
fast in oxide, C_0=0: 0.5326 | 0.5332, 0.5332, 0.5332
fast in oxide, C_0=0.5 C_B: 8.2779 | 8.2770, 8.2770, 8.2770
threshold m, C_0=0: 1.0000 | 1.0009, 1.0009, 1.0009
m=0.3, lam=4, sealed: 0.1354 | 0.1354, 0.1354, 0.1354
MAIN RESULTS
boron: C_S = 1.895e+15 cm^-3, oxide side = 6.315e+15 cm^-3
phosphorus: C_S = 2.011e+16 cm^-3, oxide side = 2.011e+15 cm^-3
C/C_B below the interface at 2 h: depth, boron, phosphorus
  0.1 um: 0.4336, 1.7065
  0.3 um: 0.7558, 1.3047
  0.6 um: 0.9500, 1.0623
  1.0 um: 0.9968, 1.0040
DOPANT BALANCE at 2 h (1e12 cm^-2): silicon loss, in oxide, escaped
boron, sealed: 0.6315, 0.6315, 0.0000
phosphorus, sealed: 0.2011, 0.2011, 0.0000
fast in oxide, C_0=0: 0.5504, 0.0134, 0.5371
MEMORY OF A DISTURBED START (fast dopant, sealed)
integrated |difference|, end/start = 0.3778
shift of C_S/C_B at 0.02 h = 8.87e-04, at 2 h = 8.87e-05, ratio = 10.00
NEGLECTED EFFECTS, boron
C_S/C_B at 0.002, 0.02, 0.2, 2 h:
  linear-parabolic, A = 0.1 um: 0.2585, 0.1955, 0.1897, 0.1894
  decaying enhanced diffusion: 0.2794, 0.2480, 0.2257, 0.2110
constant doubled D: C_S/C_B = 0.2196
m halved to 0.15: C_S/C_B = 0.0980
native oxide 2 nm equals a head start of 0.029 s
rough intrinsic density at 1373 K = 1.2e+19 cm^-3; field raises D by at most 0.085 %
diffusion length sqrt(D t) = 0.316 um in silicon, 8.9 nm in oxide
sqrt(D t) / wafer thickness of 500 um = 6.3e-04
```
